# Elastic Energy of a Misfit Bilayer, Held Flat and Free to Bend

## The question

Two elastic layers, each of thickness \(h\), are perfectly bonded. Both are isotropic in the plane, with Young modulus \(E\), Poisson ratio \(\nu\) and biaxial modulus \(M=E/(1-\nu)\). If separated, the upper layer would be longer than the lower one by the small strain \(\varepsilon>0\) in every in-plane direction. No external load acts, apart from the constraint that holds the pair flat where this is stated.

Let \(z\) run from \(-h\) to \(h\), with the interface at \(z=0\), and let \(s(z)=+1\) above the interface and \(-1\) below it. Strains are measured from the mean of the two natural sizes, so the natural strain is \(s\varepsilon/2\). A positive curvature stretches the top face. Energies are per unit area. In parts (a) to (e) the pair is treated as a thin plate in linear elasticity: straight normals remain straight and normal to the midplane, the stress \(\sigma_z\) is neglected, and edges are ignored. Part (f) adds the stretching that is quadratic in the slope, and part (g) estimates the neglected effects for an example.

## (a) The flat pair

**Find the energy when the pair is held flat but may choose its lateral size. Compare it with the energy when one layer keeps its natural size.**

In an equibiaxial state both in-plane stresses equal \(\sigma\) and both elastic strains equal \(e\). Hooke's law with \(\sigma_z=0\) gives

\[
e=\frac{\sigma-\nu\sigma}{E}\quad\Rightarrow\quad \sigma=\frac{E}{1-\nu}\,e=Me .
\]

Two directions contribute to the energy density:

\[
\tfrac12\sigma e+\tfrac12\sigma e=Me^2 .
\]

There is no further factor \(1/2\).

Let the flat pair have the common strain \(e_0\). The elastic strain is the total strain minus the natural strain, that is \(e_0-\varepsilon/2\) above and \(e_0+\varepsilon/2\) below. Hence

\[
U=Mh\left[\left(e_0-\frac{\varepsilon}{2}\right)^2+\left(e_0+\frac{\varepsilon}{2}\right)^2\right]
=Mh\left(2e_0^2+\frac{\varepsilon^2}{2}\right).
\]

The minimum is at \(e_0=0\):

\[
U_{\rm flat}=\frac{Mh\varepsilon^2}{2}.
\]

If the lower layer keeps its natural size, then \(e_0=-\varepsilon/2\) and \(U=Mh\varepsilon^2\). Sharing the misfit therefore halves the energy. The upper layer is left in compression and the lower one in equal tension.

## (b) Release into a spherical shape

**The pair may now also take the same curvature \(\kappa\) in both directions. Find the equilibrium curvature and the share of \(U_{\rm flat}\) that bending removes.**

The total strain at height \(z\) is \(e_0+\kappa z\), so

\[
U=M\int_{-h}^{h}\left(e_0+\kappa z-\frac{s\varepsilon}{2}\right)^2dz .
\]

The integrals needed are

\[
\int z\,dz=\int s\,dz=0,\qquad
\int z^2dz=\frac{2h^3}{3},
\]
\[
\int zs\,dz=2\int_0^h z\,dz=h^2,\qquad \int s^2dz=2h .
\]

The first two remove every product of \(e_0\) with \(\kappa\) or \(\varepsilon\). What remains of \(e_0\) is the term \(2Mhe_0^2\), so again \(e_0=0\). The other terms are

\[
U(\kappa)=M\left[\frac{2h^3}{3}\kappa^2-\varepsilon h^2\kappa+\frac{h\varepsilon^2}{2}\right].
\]

Setting the derivative to zero gives

\[
\frac{4h^3}{3}\kappa-\varepsilon h^2=0
\quad\Rightarrow\quad \kappa_0=\frac{3\varepsilon}{4h}.
\]

The coefficient of \(\kappa^2\) is positive, so this is a minimum. Inserting it,

\[
U_{\rm free}=Mh\varepsilon^2\left[\frac{2}{3}\cdot\frac{9}{16}-\frac34+\frac12\right]
=Mh\varepsilon^2\left[\frac38-\frac34+\frac12\right]=\frac{Mh\varepsilon^2}{8}.
\]

The removed share is

\[
\frac{U_{\rm flat}-U_{\rm free}}{U_{\rm flat}}
=\frac{1/2-1/8}{1/2}=\frac34 .
\]

It depends on neither \(M\), \(h\) nor \(\varepsilon\), because the problem amounts to fitting a straight line to a step. Bending supplies a strain linear in \(z\), while the misfit demands one proportional to \(s(z)\). The part of the step that a line through the origin can match, measured by squared strain, is

\[
\frac{\left(\int zs\,dz\right)^2}{\int z^2dz\int s^2dz}
=\frac{h^4}{(2h^3/3)(2h)}=\frac34 .
\]

The last quarter is the misfit between a line and a step. Relative to the state in which one layer takes all the misfit, one eighth of the energy remains.

## (c) The stress that remains

**Find the stress in the released pair. Show that it needs no external force or moment, and recover \(U_{\rm free}\) from it.**

Above the interface the elastic strain is

\[
e(z)=\kappa_0z-\frac{\varepsilon}{2}
=\frac{\varepsilon}{4}\left(\frac{3z}{h}-2\right),\qquad 0<z<h .
\]

It is \(-\varepsilon/2\) at the interface, zero at \(z=2h/3\), and \(+\varepsilon/4\) at the top face. The layer that was wholly compressed when flat now has a stretched outer part. Below the interface \(e(-z)=-e(z)\).

This antisymmetry makes the net force zero. The moment per unit length is

\[
\int_{-h}^{h}Mez\,dz
=2M\left(\frac{\kappa_0h^3}{3}-\frac{\varepsilon h^2}{4}\right)
=2M\left(\frac{\varepsilon h^2}{4}-\frac{\varepsilon h^2}{4}\right)=0 .
\]

With \(x=z/h\), the energy of both layers is

\[
2M\int_0^h e^2dz=\frac{Mh\varepsilon^2}{8}\int_0^1(3x-2)^2dx
=\frac{Mh\varepsilon^2}{8}\left[\frac{(3x-2)^3}{9}\right]_0^1
=\frac{Mh\varepsilon^2}{8},
\]

since the bracket is \((1+8)/9=1\).

Release leaves the stress beside the interface at its flat value: \(\kappa z\) vanishes at \(z=0\), and \(e_0\) is zero in both states. A large saving in energy is thus no sign that the largest stress has fallen.

## (d) Sphere or cylinder

**Allow different principal curvatures \(\kappa_x\) and \(\kappa_y\), still without a cost for stretching the midplane. Show that the sphere has the lowest energy, and find the share removed by the best cylinder.**

For unequal strains the plane-stress energy density is

\[
\frac{E}{2(1-\nu^2)}\left(e_x^2+e_y^2+2\nu e_xe_y\right)
=\frac{M}{2(1+\nu)}\left(e_x^2+e_y^2+2\nu e_xe_y\right).
\]

Setting \(e_x=e_y=e\) returns \(Me^2\). As before, uniform extensions decouple and vanish. Write \(\kappa_x=\kappa_0+p\) and \(\kappa_y=\kappa_0+q\), so that

\[
e_x=\left(\kappa_0z-\frac{s\varepsilon}{2}\right)+pz,\qquad
e_y=\left(\kappa_0z-\frac{s\varepsilon}{2}\right)+qz .
\]

Terms linear in \(p\) or \(q\) contain \(\int z(\kappa_0z-s\varepsilon/2)\,dz\), which is zero by the moment balance of part (c). With \(\int z^2dz=2h^3/3\),

\[
U=U_{\rm free}+\frac{Mh^3}{3(1+\nu)}\left(p^2+q^2+2\nu pq\right).
\]

The bracket is positive for \(|\nu|<1\) unless \(p=q=0\), so the sphere is the minimum.

A cylinder has \(\kappa_y=0\), hence \(q=-\kappa_0\). The bracket becomes \(p^2-2\nu p\kappa_0+\kappa_0^2\), with its minimum \((1-\nu^2)\kappa_0^2\) at \(p=\nu\kappa_0\). The cylinder therefore has curvature \((1+\nu)\kappa_0\), and

\[
\frac{U_{\rm cyl}-U_{\rm free}}{U_{\rm flat}}
=\frac{2}{Mh\varepsilon^2}\cdot\frac{Mh^3(1-\nu)}{3}\cdot\frac{9\varepsilon^2}{16h^2}
=\frac{3(1-\nu)}{8}.
\]

It removes the share

\[
\frac34-\frac{3(1-\nu)}{8}=\frac{3(1+\nu)}{8}.
\]

## (e) Unequal layers

**Let the lower and upper layers have thicknesses \(h_1,h_2\) and biaxial moduli \(M_1,M_2\). Find the share removed by spherical bending and its largest possible value.**

Let \(p_1,p_2\) now denote the elastic strains at the middle of each layer. The two middles are \(t/2\) apart, where \(t=h_1+h_2\), so their total strains differ by \(\kappa t/2\):

\[
\left(p_2+\frac{\varepsilon}{2}\right)-\left(p_1-\frac{\varepsilon}{2}\right)=\frac{\kappa t}{2}
\quad\Rightarrow\quad p_1-p_2=\varepsilon-\frac{\kappa t}{2}.
\]

Within a layer the strain varies linearly about its middle value, which adds \(M_i\kappa^2h_i^3/12\):

\[
U=M_1h_1p_1^2+M_2h_2p_2^2+\frac{M_1h_1^3+M_2h_2^3}{12}\kappa^2 .
\]

At fixed \(p_1-p_2\), the minimum of the first two terms has \(M_1h_1p_1=-M_2h_2p_2\) and equals \(R(p_1-p_2)^2\), with

\[
R=\frac{M_1h_1M_2h_2}{M_1h_1+M_2h_2}.
\]

With \(y=\kappa t/2\) this gives

\[
U=R(\varepsilon-y)^2+by^2,\qquad b=\frac{M_1h_1^3+M_2h_2^3}{3t^2}.
\]

The flat state is \(y=0\), with energy \(R\varepsilon^2\). The minimum is at \(y=R\varepsilon/(R+b)\), with energy \(Rb\varepsilon^2/(R+b)\). The removed share is therefore

\[
f=\frac{R}{R+b}=\frac{1}{1+b/R}.
\]

To find its maximum, set \(A=M_1h_1^2\) and \(B=M_2h_2^2\). Then

\[
\frac bR=\frac{(Ah_1+Bh_2)(A/h_1+B/h_2)}{3t^2AB/(h_1h_2)} .
\]

The numerator is

\[
A^2+B^2+AB\,\frac{h_1^2+h_2^2}{h_1h_2}=(A-B)^2+AB\,\frac{t^2}{h_1h_2},
\]

and so

\[
\frac bR=\frac13+\frac{h_1h_2(A-B)^2}{3t^2AB}\ge\frac13 .
\]

Three quarters is thus the upper limit for two uniform layers, reached when \(M_1h_1^2=M_2h_2^2\). Equal layers satisfy this condition, but so does a thin stiff layer on a suitably thicker soft one.

Two special cases follow. For equal thicknesses and \(M_2=mM_1\), we have \(R=M_1hm/(1+m)\) and \(b=M_1h(1+m)/12\), so

\[
f=\frac{12m}{12m+(1+m)^2}=\frac{12m}{1+14m+m^2}.
\]

For equal moduli, \(h_1^3+h_2^3=t(t^2-3h_1h_2)\) gives \(f=3h_1h_2/t^2\). This tends to zero for a very thin film on a thick plate: the film keeps nearly all its flat energy.

## (f) How large may the disc be?

**A sphere cannot be made from a flat sheet without stretching. For a disc of radius \(a\) made of the equal layers, estimate this cost at curvature \(\kappa_0\), and the radius at which the sphere and the cylinder have equal energy.**

For small slopes the deflection is \(w=-\kappa_0r^2/2\). With radial displacement \(u\), the midplane strains are

\[
e_r=u'+\tfrac12w'^2=u'+\tfrac12\kappa_0^2r^2,\qquad e_\theta=\frac ur .
\]

Eliminating \(u\) gives \(e_r-(re_\theta)'=\kappa_0^2r^2/2\). Let \(N_r,N_\theta\) be the forces per length in the whole plate, of thickness \(2h\). Equilibrium requires \(N_\theta=(rN_r)'\), and Hooke's law reads \(2Ehe_r=N_r-\nu N_\theta\), \(2Ehe_\theta=N_\theta-\nu N_r\). On substitution the terms in \(\nu\) cancel:

\[
N_r-(rN_\theta)'=Eh\kappa_0^2r^2 .
\]

A free rim needs \(N_r(a)=0\). Try \(N_r=c(a^2-r^2)\), so that \(N_\theta=c(a^2-3r^2)\). The left side is \(c[(a^2-r^2)-(a^2-9r^2)]=8cr^2\), hence \(c=Eh\kappa_0^2/8\).

The stretching energy density is

\[
\frac{(N_r+N_\theta)^2-2(1+\nu)N_rN_\theta}{4Eh}.
\]

The second term integrates to zero over the disc, because \(rN_rN_\theta=\tfrac12[(rN_r)^2]'\) and \(rN_r\) vanishes at both ends. In the first, \(N_r+N_\theta=2c(a^2-2r^2)\). With \(v=r^2/a^2\), the mean of its square is \(4c^2a^4\int_0^1(1-2v)^2dv=4c^2a^4/3\). The mean energy is

\[
U_{\rm str}=\frac{c^2a^4}{3Eh}=\frac{Eh\kappa_0^4a^4}{192}.
\]

It adds to \(U_{\rm free}\) without a cross term, since the strain of part (c) has zero net force. Using \(E=M(1-\nu)\) and \(\varepsilon=4h\kappa_0/3\),

\[
\frac{U_{\rm str}}{U_{\rm flat}}=\frac{(1-\nu)\kappa_0^4a^4}{96\varepsilon^2}
=\frac{3(1-\nu)}{512}\left(\frac{\kappa_0a^2}{h}\right)^2 .
\]

Equating this to the cylinder's excess \(3(1-\nu)/8\) gives \((\kappa_0a^2/h)^2=64\), or

\[
a_{\rm tie}=\sqrt{\frac{8h}{\kappa_0}} .
\]

This compares two prescribed shapes. A large disc can lower its energy by adjusting either one, so \(a_{\rm tie}\) gives only the order of size at which rolling becomes competitive, not a stability threshold.

## (g) A semiconductor disc

**Evaluate the results for a detached GaAs/Al\(_{0.3}\)Ga\(_{0.7}\)As disc at room temperature with \(h=100\) nm, \(a=5\) µm and \(\varepsilon=0.040\,\%\). Use the nominal values \(M=124.0\) GPa and \(\nu=0.312\) for both layers; their last digits only keep the arithmetic traceable and are not material data of that accuracy. Judge the neglected effects.**

The flat energy is

\[
U_{\rm flat}=\tfrac12(124.0\times10^9)(10^{-7})(4\times10^{-4})^2\ \mathrm{J/m^2}=0.992\ \mathrm{mJ/m^2}.
\]

Bending removes 0.744 mJ/m² and leaves 0.248 mJ/m². The curvature is \(3(4\times10^{-4})/(4\times10^{-7}\ \mathrm m)=3000\ \mathrm{m^{-1}}\), a radius of 333 µm, and the rim drops by \(\kappa_0a^2/2=37.5\) nm in the linear theory; when the shape relaxes under the midplane stretching of part (f), the drop is about 37.2 nm. In the upper layer the stress runs from −24.8 MPa at the interface to +12.4 MPa at the top face.

**Size.** Here \(\kappa_0a^2/h=0.75\), so stretching costs 0.23 % of \(U_{\rm flat}\). GaAs is stiffer along [110] than along [100]; scaling by the ratio of Young moduli gives an upper bound of 0.32 %. The isotropic formula gives a tie radius of 16.3 µm. With the cubic stiffness of a (001) plate the stretching cost is 0.27 % and the tie radius about 15.7 µm. The best cylinder, curved along [100], would remove 49 % of \(U_{\rm flat}\) (38 % along [110]), so at 5 µm the sphere is clearly favoured.

**Edges.** A three-dimensional finite-element calculation of an isotropic disc, in linear elasticity and without the plate assumptions, gives these energies in units of the plate value \(U_{\rm flat}\):

| \(a/h\) | Interface held flat | Free |
|---|---:|---:|
| 50 | 0.9711 | 0.2477 |
| 100 | 0.9856 | 0.2489 |
| Extrapolated in \(h/a\) | 1.0001 | 0.2500 |

Doubling the radius about halves both deficits, as expected of relief confined to the rim. For the example, \(a/h=50\), the removed share is \(1-0.2477/0.9711=0.745\). This value depends on how the disc is held flat. A rim moment with traction linear in \(z\) adds a state of pure bending, of energy \(3/4\), to the free disc; the flat energy is then 0.9977 and the share is 0.752.

**Unequal moduli.** An assumed difference of 2 % changes the share by about \(2\times10^{-5}\), since \(m=1\) is a maximum of \(f\).

**Surfaces.** Suppose the surface stress of the top face exceeds that of the bottom face by \(\Delta\tau\), with zero mean. The faces have area strains \(\pm2\kappa h\), which adds \(2\Delta\tau h\kappa\) to \(U(\kappa)\). The minimum then obeys

\[
\frac{4Mh^3}{3}\kappa=M\varepsilon h^2-2\Delta\tau h
\quad\Rightarrow\quad
\frac{\kappa}{\kappa_0}=1-\frac{\Delta\tau}{Mh\varepsilon/2}.
\]

The denominator is 2.48 N/m. An assumed \(\Delta\tau=0.10\) N/m lowers the curvature by 4.0 %. The elastic energy of the layers is stationary at \(\kappa_0\), so the share of that energy removed falls only by \(\tfrac34(0.040)^2\approx0.001\), to 0.749. The total energy released by bending, surface term included, changes at first order: with \(\delta=\Delta\tau/(Mh\varepsilon/2)\) it is \(\tfrac34(1-\delta)^2U_{\rm flat}\), here \(0.69\,U_{\rm flat}\), and \(0.81\,U_{\rm flat}\) for the opposite sign of \(\Delta\tau\).

**The real case.** The misfit and stiffnesses are rough values for this material pair. Since \(a_{\rm tie}\propto h/\sqrt{\varepsilon}\), a pair with a misfit of 1 % and the same thickness would have a tie radius five times smaller, provided it stayed coherent. At that misfit the critical thickness for misfit dislocations is of order ten to a few tens of nanometres, well below 100 nm, whereas at 0.040 % it is several hundred nanometres. Real discs have edges, must stretch to become spherical, and may have unlike faces; with the values above, edges change the removed share by about −0.005 or +0.002 depending on how the flat state is held, stretching lowers it by 0.002 to 0.003, and the faces lower the elastic share by 0.001. The curvature and the total energy released are far more sensitive to the faces, changing by about 4 % and 8 % for the assumed \(\Delta\tau\). A disc still standing on a post is not free at its centre, and that constraint is not included here. The remaining values are listed in the numerical output.

## Table of computed values

```
INPUTS (rough GaAs/AlGaAs values)
layer thickness h = 100 nm
disc radius a = 5.0 um
misfit eps = 0.040 %
C11, C12, C44 = 119, 54, 59 GPa
ELASTIC CONSTANTS
biaxial modulus M = 124.0 GPa
Poisson ratio nu along [100] = 0.312
Young modulus [100] = 85.3 GPa
Young modulus [110] = 120.9 GPa
PLATE RESULT
one layer takes all misfit: 1.984 mJ/m2
flat sharing energy = 0.992 mJ/m2
free bending energy = 0.248 mJ/m2
energy removed = 0.744 mJ/m2
removed share, sphere = 0.750000
removed share, cylinder = 0.4921
curvature kappa = 3.000 1/mm
radius of curvature = 333.3 um
rim drop kappa a^2/2 = 37.5 nm
flat stress size in each layer = 24.8 MPa
free: upper layer at interface = -24.8 MPa
free: upper layer at top face = 12.4 MPa
free: zero-stress height = 66.7 nm
3D DISC, energies over plate flat energy
a/h = 50: held flat 0.9711, free 0.2477
a/h = 100: held flat 0.9856, free 0.2489
extrapolated: held flat 1.0001, free 0.2500
removed share of example disc = 0.7449
NEGLECTED EFFECTS
stretching over flat energy = 0.227 %
same, scaled by E110/E100 = 0.321 %
sphere-cylinder tie radius = 16.3 um
removed share at 2 % modulus difference = 0.749982
layer force M h eps/2 = 2.48 N/m
assumed surface stress difference = 0.10 N/m
curvature change from it = -4.0 %
removed share with it = 0.74878
```
